**Site balance and the one-half cap in amorphous-silicon growth**

The program tests the steady-state law $A/L=\tfrac12[1+(X-D-R)/L]$. Here $A$ is the attachment rate of SiH$_3$, $L$ its total surface loss, $R$ the loss by pairing, $X$ the rate at which other agents open bonds, and $D$ the rate at which open bonds vanish without attachment. It integrates the rate equations for mobile radicals and open bonds and asserts agreement with the closed-form steady state at three fluxes. A separate quadrature asserts the finite-time law for a surface that starts bare. A lattice random walk without pairing asserts that the ratio stays at one half without mean-field mixing, and that outside stripping of hydrogen lifts it above one half by the predicted amount. Further assertions cover atomic hydrogen, leaky cross-linking and the flux to an absorbing wall. For the example at 500 K the output shows a loss probability of 0.269, a sticking share of 0.428 and a growth rate of 0.336 nm/s, against a cap of 0.393 nm/s.

## Numerical check

```python
"""
Growth of amorphous hydrogenated silicon from SiH3 radicals.

Result under test: with A = attachments to open bonds, B = hydrogen
abstractions by SiH3, R = radicals lost by pairing to Si2H6, X = open bonds
made by other agents, D = open bonds lost without attachment (all per area and
time) and L = A + B + R, the steady state obeys
    A/L = (1 + (X - D - R)/L)/2,
so A <= L/2 when SiH3 abstraction is the only source of open bonds.
Sticking probability s = A/flux, loss probability beta = L/flux.
Lengths are in cm, times in s, unless a name says otherwise.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq

# ---------------- round parameters of the example ----------------
temperature = 500.0        # K, gas and surface
gas_density = 1e12         # SiH3 per cm^3 near the film
capture = 0.5              # probability of entering the mobile state
site_density = 1e15        # surface bonds per cm^2
k_desorb = 2e5             # 1/s
k_abstract = 1e5           # 1/s on a fully hydrogenated surface
k_attach = 1e9             # 1/s on a fully open surface
k_pair = 1e-6              # cm^2/s, pairing events = k_pair n^2
film_density = 5e22        # Si atoms per cm^3
kB_eV = const.k / const.e


def mean_speed(mass_u, temp):
    """Maxwellian mean speed in cm/s."""
    mass = mass_u * const.atomic_mass
    return 100 * math.sqrt(8 * const.k * temp / (math.pi * mass))


mass_radical = 28.085 + 3 * 1.008
speed = mean_speed(mass_radical, temperature)
flux = gas_density * speed / 4

# one-way flux from the velocity distribution itself
sigma = 100 * math.sqrt(const.k * temperature
                        / (mass_radical * const.atomic_mass))
one_way = sigma * quad(lambda w: w * math.exp(-w * w / 2)
                       / math.sqrt(2 * math.pi), 0, 12)[0]
assert abs(gas_density * one_way / flux - 1) < 1e-8


# ---------------- closed forms ----------------
def closed_form(incident):
    kappa = k_abstract * k_attach / (k_abstract + k_attach)
    linear = k_desorb + 2 * kappa
    source = capture * incident
    # positive root, written without cancellation
    n = 2 * source / (linear + math.sqrt(linear**2 + 8 * k_pair * source))
    theta = k_abstract / (k_abstract + k_attach)
    stick = kappa * n / incident
    beta = (2 * kappa * n + 2 * k_pair * n * n) / incident
    ratio = 0.5 / (1 + k_pair * n / kappa)
    return n, theta, stick, beta, ratio


# ---------------- time-dependent rate equations ----------------
def event_rates(u, theta):
    """u = mobile density / site density; returns A, B, R per cm^2 s."""
    attach = site_density * k_attach * u * theta
    abstract = site_density * k_abstract * u * (1 - theta)
    pair = 2 * k_pair * (site_density * u)**2
    return attach, abstract, pair


def evolve(incident, opening=0.0, closing=0.0, leak=0.0,
           theta_start=0.0, t_end=2.0, times=None):
    """opening, closing: rates per site (1/s) of other agents;
    leak: open bonds left behind per attachment by cross-linking."""
    source = capture * incident / site_density
    pair = k_pair * site_density

    def rhs(t, y):
        u, th = y
        du = (source - (k_desorb + k_attach * th + k_abstract * (1 - th)) * u
              - 2 * pair * u * u)
        dth = (k_abstract * u * (1 - th) - (1 - leak) * k_attach * u * th
               + opening * (1 - th) - closing * th)
        return [du, dth]

    def jac(t, y):
        u, th = y
        return [[-(k_desorb + k_attach * th + k_abstract * (1 - th))
                 - 4 * pair * u, -(k_attach - k_abstract) * u],
                [k_abstract * (1 - th) - (1 - leak) * k_attach * th,
                 -(k_abstract + (1 - leak) * k_attach) * u
                 - opening - closing]]

    sol = solve_ivp(rhs, (0, t_end), [0.0, theta_start], method="Radau",
                    jac=jac, rtol=1e-8, atol=1e-14, t_eval=times)
    assert sol.success
    return sol


def steady(incident, **agents):
    sol = evolve(incident, **agents)
    u, theta = sol.y[:, -1]
    a, b, r = event_rates(u, theta)
    return u * site_density, theta, a, b, r, a / (a + b + r)


flux_table = []
for factor in (0.01, 1.0, 100.0):
    n_num, th_num, a_num, b_num, r_num, ratio_num = steady(factor * flux)
    n_cf, th_cf, s_cf, beta_cf, ratio_cf = closed_form(factor * flux)
    loss_num = a_num + b_num + r_num
    for got, want in ((n_num, n_cf), (th_num, th_cf),
                      (a_num / (factor * flux), s_cf),
                      (loss_num / (factor * flux), beta_cf),
                      (ratio_num, ratio_cf)):
        assert abs(got / want - 1) < 1e-5
    assert ratio_num < 0.5
    flux_table.append((factor, beta_cf, ratio_num))
assert flux_table[0][2] > 0.495 and flux_table[2][2] < flux_table[1][2]

n_mob, theta, A, B, R, ratio = steady(flux)
L = A + B + R
growth = A / film_density * 1e7          # nm/s
growth_cap = L / 2 / film_density * 1e7  # nm/s

# ---------------- bare start: finite-time law ----------------
t_bare = 0.3
grid = np.linspace(0, t_bare, 300001)
bare = evolve(flux, theta_start=1.0, t_end=t_bare, times=grid)
a_t, b_t, r_t = event_rates(bare.y[0], bare.y[1])
sum_a, sum_b, sum_r = (simpson(f, x=grid) for f in (a_t, b_t, r_t))
sum_l = sum_a + sum_b + sum_r
used_sites = site_density * (1 - bare.y[1][-1])
assert abs(sum_a / ((sum_l - sum_r + used_sites) / 2) - 1) < 1e-4
assert sum_a / sum_l > 0.5
inst_ratio = a_t[1:] / (a_t + b_t + r_t)[1:]
t_cross = grid[1:][np.argmax(inst_ratio < 0.5)]
assert inst_ratio[0] > 0.9 and inst_ratio[-1] < 0.5


# ---------------- lattice walkers: no mean-field mixing ----------------
def lattice_run(open_prob, seed, size=40, warm=10000, count=50000,
                p_abs=0.02, p_des=0.02):
    """One radical at a time walks to neighbours until it attaches,
    abstracts or desorbs; open_prob = outside attempts per radical to
    strip hydrogen from a random site."""
    rng = random.Random(seed)
    rnd = rng.random
    is_open = [[False] * size for _ in range(size)]
    n_open = attached = abstracted = 0
    open_sum = 0
    for k in range(warm + count):
        if k == warm:
            attached = abstracted = 0
        if rnd() < open_prob:
            i, j = int(size * rnd()), int(size * rnd())
            if not is_open[i][j]:
                is_open[i][j] = True
                n_open += 1
        i, j = int(size * rnd()), int(size * rnd())
        while True:
            if is_open[i][j]:
                is_open[i][j] = False
                n_open -= 1
                attached += 1
                break
            x = rnd()
            if x < p_abs:
                is_open[i][j] = True
                n_open += 1
                abstracted += 1
                break
            if x < p_abs + p_des:
                break
            step = int(4 * rnd())
            if step == 0:
                i = (i + 1) % size
            elif step == 1:
                i = (i - 1) % size
            elif step == 2:
                j = (j + 1) % size
            else:
                j = (j - 1) % size
        if k >= warm:
            open_sum += n_open
    lost = attached + abstracted
    return attached / lost, open_sum / count / size**2, lost / count


lat_ratio, lat_theta, lat_loss = lattice_run(0.0, 7)
lat_theta_mf = 0.02 / 1.02
assert abs(lat_ratio - 0.5) < 0.003
assert lat_theta > 1.1 * lat_theta_mf      # theta exceeds its mean-field value
strip = 0.1
brk_ratio, brk_theta, brk_loss = lattice_run(strip, 8)
brk_pred = 0.5 * (1 + strip * (1 - brk_theta) / brk_loss)
assert brk_ratio > 0.52 and abs(brk_ratio - brk_pred) < 0.008

# ---------------- neglected: atomic hydrogen ----------------
h_density, h_abstract, h_stick = 1e10, 0.3, 1.0
h_speed = mean_speed(1.008, temperature)


def with_hydrogen(density):
    hits = density * h_speed / 4 / site_density
    res = steady(flux, opening=hits * h_abstract, closing=hits * h_stick)
    made = hits * h_abstract * site_density * (1 - res[1])
    lost = hits * h_stick * site_density * res[1]
    return res, made, lost


res_h, X_h, D_h = with_hydrogen(h_density)
L_h = sum(res_h[2:5])
assert abs(res_h[5] - 0.5 * (1 + (X_h - D_h - res_h[4]) / L_h)) < 1e-6
log_h = brentq(lambda q: with_hydrogen(10**q)[0][5] - 0.5, 9, 12, xtol=1e-7)
h_cross = 10**log_h
res_c, X_c, D_c = with_hydrogen(h_cross)
assert abs((X_c - D_c) / res_c[4] - 1) < 1e-4
assert with_hydrogen(2 * h_cross)[0][5] > 0.5

# ---------------- neglected: thermal loss of hydrogen ----------------
h_prefactor, h_barrier = 1e15, 2.0         # 1/s, eV


def thermal_rate(temp):
    return h_prefactor * math.exp(-h_barrier / (kB_eV * temp))


thermal_share = thermal_rate(temperature) * site_density * (1 - theta) / L
t_thermal = brentq(lambda T: steady(flux, opening=thermal_rate(T))[5] - 0.5,
                   500, 900, xtol=1e-3)

# ---------------- neglected: ions, SiH2, neighbour pairs ----------------
ion_flux = 1e14                            # per cm^2 s, one site and one Si each
ratio_ion = steady(flux, opening=ion_flux / site_density)[5]
sih2_density = 1e9                         # per cm^3, flux taken as isotropic
sih2_flux = sih2_density * mean_speed(28.085 + 2 * 1.008, temperature) / 4
pair_share = 2 * 4 * theta * B / L         # four neighbours, two sites lost

# ---------------- hydrogen balance and leaky cross-linking ----------------
h_atomic_fraction = 0.10
h_per_si = h_atomic_fraction / (1 - h_atomic_fraction)
h_released = 3 - B / A - h_per_si
assert abs(h_released - (2 - h_per_si)) < 1e-5
leak_fraction = 0.05
leak = leak_fraction * (2 - h_per_si) / (1 - leak_fraction)
res_l = steady(flux, leak=leak)
released_leaky = 3 - res_l[3] / res_l[2] - h_per_si
assert abs(leak_fraction * released_leaky - leak) < 1e-5
leak_cap = res_l[2] / (res_l[2] + res_l[3])
assert abs(leak_cap - 1 / (2 - leak)) < 1e-6

# ---------------- absorbing wall: approximate incident flux ----------------
beta = L / flux


def toward(a):
    return quad(lambda m: m * (1 + a * m) / 2, 0, 1)[0]


def net(a):
    return quad(lambda m: m * (1 + a * m) / 2, -1, 1)[0]


tilt = brentq(lambda a: net(a) - beta * toward(a), 0, 1)
assert abs(toward(tilt) / 0.25 - 1 / (1 - beta / 2)) < 1e-8
flux_wall = flux
for _ in range(60):
    flux_wall = flux / (1 - closed_form(flux_wall)[3] / 2)
growth_wall = closed_form(flux_wall)[2] * flux_wall / film_density * 1e7

# ---------------- printed numbers ----------------
print(f"temperature: {temperature:.0f} K")
print(f"SiH3 density: {gas_density:.1e} cm^-3")
print(f"capture probability: {capture:.2f}")
print(f"site density N0: {site_density:.1e} cm^-2")
print(f"k_d, k_a, k_s: {k_desorb:.1e}, {k_abstract:.1e}, {k_attach:.1e} s^-1")
print(f"k_r: {k_pair:.1e} cm^2/s")
print(f"film Si density: {film_density:.1e} cm^-3")
print(f"SiH3 mean speed: {speed / 100:.1f} m/s")
print(f"incident flux: {flux:.4e} cm^-2 s^-1")
print(f"mobile density n: {n_mob:.4e} cm^-2")
print(f"open fraction: {theta:.4e}")
print(f"attachment A: {A:.4e} cm^-2 s^-1")
print(f"abstraction B: {B:.4e} cm^-2 s^-1")
print(f"pairing loss R: {R:.4e} cm^-2 s^-1")
print(f"total loss L: {L:.4e} cm^-2 s^-1")
print(f"s: {A / flux:.4f}   beta: {beta:.4f}   s/beta: {ratio:.4f}")
print(f"growth rate: {growth:.4f} nm/s = {growth * 60:.2f} nm/min")
print(f"cap L/2 as growth rate: {growth_cap:.4f} nm/s")
for factor, b_f, r_f in flux_table:
    print(f"flux x {factor:g}: beta {b_f:.4f}, s/beta {r_f:.4f}")
print(f"bare start, duration: {t_bare:.2f} s")
print(f"bare start, mean A/L: {sum_a / sum_l:.4f}")
print(f"bare start, site term: {used_sites / 2 / site_density:.4f} N0")
print(f"bare start, A/L falls below 1/2 at: {t_cross:.4f} s")
print(f"lattice A/L: {lat_ratio:.4f}")
print(f"lattice open fraction: {lat_theta:.4f}, mean field {lat_theta_mf:.4f}")
print(f"lattice, outside stripping {strip:.1f} per radical: A/L {brk_ratio:.4f}")
print(f"  predicted from the balance: {brk_pred:.4f}")
print(f"H density: {h_density:.1e} cm^-3, abstraction prob. {h_abstract:.1f}")
print(f"  H sticking prob. on open bond: {h_stick:.1f}")
print(f"  sites opened by H, X/L: {X_h / L_h:.4f}; s/beta {res_h[5]:.4f}")
print(f"  H density giving s/beta = 1/2: {h_cross:.3e} cm^-3")
print(f"thermal H loss: {h_prefactor:.0e} s^-1, {h_barrier:.1f} eV")
print(f"  X/L at {temperature:.0f} K: {thermal_share:.2e}")
print(f"  temperature (all other rates frozen) giving s/beta = 1/2: {t_thermal:.0f} K")
print(f"ion flux: {ion_flux:.1e} cm^-2 s^-1; s/beta {ratio_ion:.4f}")
print(f"  Si brought by ions / A: {ion_flux / A:.4f}")
print(f"SiH2 density: {sih2_density:.1e} cm^-3; its isotropic flux / A: {sih2_flux / A:.4f}")
print(f"neighbour pairing of open bonds, D/L: {pair_share:.2e}")
print(f"film H content: {100 * h_atomic_fraction:.0f} at.%, H/Si {h_per_si:.4f}")
print(f"H released by cross-linking per Si: {h_released:.4f}")
print(f"leak fraction {leak_fraction:.2f}: sites per attachment {leak:.4f}")
print(f"  A/(L-R): {leak_cap:.4f}; s/beta {res_l[5]:.4f}")
print(f"absorbing wall: flux x {flux_wall / flux:.4f}")
print(f"  growth rate: {growth_wall:.4f} nm/s")
print("every check passed")
```

It prints:

```
temperature: 500 K
SiH3 density: 1.0e+12 cm^-3
capture probability: 0.50
site density N0: 1.0e+15 cm^-2
k_d, k_a, k_s: 2.0e+05, 1.0e+05, 1.0e+09 s^-1
k_r: 1.0e-06 cm^2/s
film Si density: 5.0e+22 cm^-3
SiH3 mean speed: 583.3 m/s
incident flux: 1.4584e+16 cm^-2 s^-1
mobile density n: 1.6817e+10 cm^-2
open fraction: 9.9990e-05
attachment A: 1.6815e+15 cm^-2 s^-1
abstraction B: 1.6815e+15 cm^-2 s^-1
pairing loss R: 5.6559e+14 cm^-2 s^-1
total loss L: 3.9286e+15 cm^-2 s^-1
s: 0.1153   beta: 0.2694   s/beta: 0.4280
growth rate: 0.3363 nm/s = 20.18 nm/min
cap L/2 as growth rate: 0.3929 nm/s
flux x 0.01: beta 0.2502, s/beta 0.4991
flux x 1: beta 0.2694, s/beta 0.4280
flux x 100: beta 0.4298, s/beta 0.0817
bare start, duration: 0.30 s
bare start, mean A/L: 0.7769
bare start, site term: 0.5000 N0
bare start, A/L falls below 1/2 at: 0.1377 s
lattice A/L: 0.4999
lattice open fraction: 0.0314, mean field 0.0196
lattice, outside stripping 0.1 per radical: A/L 0.5691
  predicted from the balance: 0.5689
H density: 1.0e+10 cm^-3, abstraction prob. 0.3
  H sticking prob. on open bond: 1.0
  sites opened by H, X/L: 0.0603; s/beta 0.4643
  H density giving s/beta = 1/2: 2.042e+10 cm^-3
thermal H loss: 1e+15 s^-1, 2.0 eV
  X/L at 500 K: 1.76e-06
  temperature (all other rates frozen) giving s/beta = 1/2: 659 K
ion flux: 1.0e+14 cm^-2 s^-1; s/beta 0.4432
  Si brought by ions / A: 0.0595
SiH2 density: 1.0e+09 cm^-3; its isotropic flux / A: 0.0088
neighbour pairing of open bonds, D/L: 3.42e-04
film H content: 10 at.%, H/Si 0.1111
H released by cross-linking per Si: 1.8889
leak fraction 0.05: sites per attachment 0.0994
  A/(L-R): 0.5262; s/beta 0.4553
absorbing wall: flux x 1.1574
  growth rate: 0.3849 nm/s
every check passed
```
